# Zero-Shift Weight and Bessel Density of Trap-Induced Threshold Drift: verification in Python

```python
# Result under test: total threshold drift V from a Poisson number N of traps
# (mean n), each adding an independent exponential shift of mean eta.
#   P(V=0) = exp(-n)
#   f(v) = exp(-n-v/eta) sqrt(n/(eta v)) I1(2 sqrt(n v/eta)),  v > 0
# Reduced drift: x = V/eta. I1, I2: modified Bessel functions.
# Threshold shifts are in mV, fields in MV/cm and oxide_mass in electron masses;
# other device quantities are in SI units unless a name carries another unit.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive
from scipy.stats import poisson, binom, norm, expon, lognorm


def reduced_density(x, n):
    """Continuous density of x = V/eta, written without overflow."""
    return (np.exp(-(np.sqrt(x) - np.sqrt(n))**2) * np.sqrt(n / x)
            * ive(1, 2 * np.sqrt(n * x)))


def upper_tail(x, n):
    """P(V/eta > x) as the chance that Poisson(x) is below Poisson(n)."""
    k = np.arange(1, 200)
    return float(np.sum(poisson.pmf(k, n) * poisson.cdf(k - 1, x)))


def peak_condition(x, n):
    z = 2 * np.sqrt(n * x)
    return np.sqrt(n / x) * ive(2, z) / ive(1, z) - 1


# Repeated convolution of exponential densities, done symbolically
xs, us = sp.symbols("x u", positive=True)
conv = sp.exp(-xs)
for k in range(2, 7):
    integrand = sp.simplify(conv.subs(xs, us) * sp.exp(-(xs - us)))
    conv = sp.integrate(integrand, (us, 0, xs))
    target = xs**(k - 1) * sp.exp(-xs) / sp.factorial(k - 1)
    assert sp.simplify(conv - target) == 0

# Normalisation, moments, transform and tail from quadrature of the density
for n_test in (0.3, 2.7, 12.0):
    def integral(weight, low=0.0):
        return quad(lambda x: weight(x) * reduced_density(x, n_test),
                    low, np.inf, limit=300, epsabs=1e-11)[0]
    atom = np.exp(-n_test)
    assert abs(integral(lambda x: 1.0) + atom - 1) < 1e-7
    m1, m2, m3 = [integral(lambda x, p=p: x**p) for p in (1, 2, 3)]
    assert abs(m1 - n_test) < 1e-6
    assert abs(m2 - m1**2 - 2 * n_test) < 1e-5
    assert abs(m3 - 3 * m1 * m2 + 2 * m1**3 - 6 * n_test) < 1e-4
    for s in (0.2, 1.0, 5.0):
        transform = atom + integral(lambda x: np.exp(-s * x))
        assert abs(transform - np.exp(-n_test * s / (1 + s))) < 1e-7
    for x in (0.1, 2.0, 15.0):
        assert abs(integral(lambda t: 1.0, x) - upper_tail(x, n_test)) < 1e-7
    assert abs(reduced_density(1e-10, n_test) / (n_test * atom) - 1) < 1e-6

# Shape of the continuous part on both sides of n = 2
grid = np.arange(0.001, 30, 0.01)
for n_test in (0.5, 1.9, 2.0):
    assert np.all(np.diff(reduced_density(grid, n_test)) < 0)
assert np.argmax(reduced_density(grid, 2.1)) > 0
yg = np.linspace(0.001, 100, 5000)
log_slope = ive(2, 2*np.sqrt(yg)) / (np.sqrt(yg) * ive(1, 2*np.sqrt(yg)))
assert abs(log_slope[0] - 0.5) < 1e-3 and np.all(np.diff(log_slope) < 0)

# Far-tail form and its first correction; exponentials cancel in the ratio
for x in (1e3, 1e4):
    n_test = 2.7
    # Divide out the common exponential so that neither side underflows.
    full = np.sqrt(n_test / x) * ive(1, 2 * np.sqrt(n_test * x))
    leading = n_test**0.25 * x**-0.75 / (2 * np.sqrt(np.pi))
    correction = (full / leading - 1) * 16 * np.sqrt(n_test * x) / 3
    assert abs(correction + 1) < 0.02

# Example: rough parameters of a small silicon pFET with an SiO2-like oxide
width, length, thickness = 60e-9, 30e-9, 1.5e-9
trap_density_cm2, enhancement = 1.5e11, 1.5
temperature, oxide_drop = 398.0, 1.2
relative_permittivity = 3.9
area = width * length
n = trap_density_cm2 * 1e4 * area
capacitance = relative_permittivity * const.epsilon_0 * area / thickness
sheet_shift = 1e3 * const.e / capacitance
eta = enhancement * sheet_shift
zero_weight = np.exp(-n)
mean, sigma = n * eta, np.sqrt(2 * n) * eta
peak = eta * brentq(peak_condition, 1e-5, 10, args=(n,))
search = minimize_scalar(lambda x: -reduced_density(x, n),
                         bounds=(1e-5, 10), method="bounded",
                         options={"xatol": 1e-9})
assert abs(search.x * eta - peak) < 1e-4
q999 = eta * brentq(lambda x: upper_tail(x, n) - 1e-3, 1, 60)
normal_q999 = mean + norm.ppf(0.999) * sigma
limit_mv = 50.0
above = upper_tail(limit_mv / eta, n)
normal_above = norm.sf((limit_mv - mean) / sigma)

# Direct simulation: draw each trap and add its shift
rng = np.random.default_rng(2718)
devices = 400000
counts = rng.poisson(n, devices)
owner = np.repeat(np.arange(devices), counts)
single = rng.exponential(eta, counts.sum())
drift = np.bincount(owner, weights=single, minlength=devices)
zero_sample = np.mean(drift == 0)
zero_error = np.sqrt(zero_weight * (1 - zero_weight) / devices)
assert abs(zero_sample - zero_weight) < 5 * zero_error
v = np.linspace(1e-9, 160, 8001)
cdf = zero_weight + cumulative_trapezoid(reduced_density(v/eta, n)/eta,
                                         v, initial=0)
empirical = np.searchsorted(np.sort(drift), v, side="right") / devices
max_gap = np.max(np.abs(empirical - cdf))
assert max_gap < 2.2 / np.sqrt(devices)
eta_sample = drift.var() / (2 * drift.mean())
n_sample = 2 * drift.mean()**2 / drift.var()
assert abs(eta_sample / eta - 1) < 0.02 and abs(n_sample / n - 1) < 0.02

# Independent charging of a Poisson number of sites leaves a Poisson count
occupancy = 0.1
sites = round(n / occupancy)
site_numbers = np.arange(0, 150)
for k in range(12):
    thinned = np.sum(poisson.pmf(site_numbers, n / occupancy)
                     * binom.pmf(k, site_numbers, occupancy))
    assert abs(thinned - poisson.pmf(k, n)) < 1e-10

# Other count and shift laws, by Fourier transform of a fine voltage lattice
step, points = 0.02, 2**16
edges = (np.arange(points + 1) - 0.5) * step


def lattice_quantile(count_generator, shift_cdf):
    mass = np.diff(shift_cdf(np.maximum(edges, 0)))
    total = np.fft.ifft(count_generator(np.fft.fft(mass))).real
    return step * np.searchsorted(np.cumsum(total), 0.999)


def poisson_generator(z):
    return np.exp(n * (z - 1))


def exponential_cdf(u):
    return expon.cdf(u, scale=eta)


lattice_q999 = lattice_quantile(poisson_generator, exponential_cdf)
assert abs(lattice_q999 - q999) < 2 * step
fixed_zero = (1 - occupancy)**sites
fixed_q999 = lattice_quantile(
    lambda z: (1 - occupancy + occupancy * z)**sites, exponential_cdf)
mean_spread = 0.2
shape = 1 / mean_spread**2
spread_zero = (1 + n / shape)**(-shape)
spread_q999 = lattice_quantile(
    lambda z: (1 + n * (1 - z) / shape)**(-shape), exponential_cdf)
log_sigma = np.sqrt(np.log(2.0))  # gives variance equal to mean squared
log_q999 = lattice_quantile(
    poisson_generator,
    lambda u: lognorm.cdf(u, log_sigma, scale=eta*np.exp(-log_sigma**2/2)))

# Resolution, overdrive feedback and a lower temperature of use. The feedback
# takes the oxide drop as the overdrive; heavier channel doping makes the true
# overdrive smaller and the count reductions larger.
resolution = 1.0
hidden = 1 - zero_weight - upper_tail(resolution / eta, n)
field_power = 3.0
feedback_mean = 1 - (1 - mean * 1e-3 / oxide_drop)**field_power
feedback_tail = 1 - (1 - q999 * 1e-3 / oxide_drop)**field_power
activation_ev, cool_temperature = 0.08, 300.0
kb_ev = const.k / const.e
n_cool = n * np.exp(-activation_ev / kb_ev
                    * (1 / cool_temperature - 1 / temperature))

# Tunnelling at the stress voltage: capacitance times oxide drop, times attempt
# rate, times semiclassical passage. This charge includes depletion charge, so it
# overstates the mobile charge. The barrier is the electron one; the holes of a
# pFET channel meet a higher barrier.
barrier_ev, oxide_mass, attempt_rate = 3.1, 0.4, 5e13


def decay(position):
    height = const.e * (barrier_ev - oxide_drop * position / thickness)
    return np.sqrt(2 * oxide_mass * const.m_e * height) / const.hbar


exponent = 2 * thickness * quad(lambda r: decay(r * thickness), 0, 1)[0]
gate_current = capacitance * oxide_drop * attempt_rate * np.exp(-exponent)
criterion_current = 100e-9 * width / length
leak_shift = (1e3 * kb_ev * temperature
              * np.log(1 + gate_current / criterion_current))
field = oxide_drop / thickness * 1e-8
breakdown_field = 12.0

print(f"gate width, length: {width*1e9:.0f}, {length*1e9:.0f} nm")
print(f"oxide thickness: {thickness*1e9:.1f} nm")
print(f"relative permittivity: {relative_permittivity:.1f}")
print(f"charged trap density: {trap_density_cm2:.2e} cm^-2")
print(f"temperature: {temperature:.0f} K")
print(f"voltage across oxide: {oxide_drop:.1f} V")
print(f"gate capacitance: {capacitance*1e18:.2f} aF")
print(f"charge-sheet shift: {sheet_shift:.3f} mV")
print(f"enhancement factor: {enhancement:.1f}")
print(f"mean single shift eta: {eta:.3f} mV")
print(f"mean trap number n: {n:.3f}")
print(f"zero-shift weight: {zero_weight:.5f}")
print(f"continuous weight: {1-zero_weight:.5f}")
print(f"density at 0+: {n*zero_weight/eta:.5f} mV^-1")
print(f"mean drift: {mean:.3f} mV")
print(f"standard deviation: {sigma:.3f} mV")
print(f"skewness: {3/np.sqrt(2*n):.3f}")
print(f"peak position: {peak:.3f} mV")
print(f"density at peak: {reduced_density(peak/eta,n)/eta:.5f} mV^-1")
print(f"fraction above {limit_mv:.0f} mV: {above:.5f}")
print(f"same, normal law: {normal_above:.5f}")
print(f"99.9% quantile: {q999:.2f} mV")
print(f"same, normal law: {normal_q999:.2f} mV")
print(f"simulated devices: {devices}")
print(f"simulated zero fraction: {zero_sample:.5f}")
print(f"largest CDF difference: {max_gap:.5f}")
print(f"eta from simulated moments: {eta_sample:.3f} mV")
print(f"n from simulated moments: {n_sample:.3f}")
print(f"fixed sites, occupancy: {sites}, {occupancy:.2f}")
print(f"fixed sites, zero weight: {fixed_zero:.5f}")
print(f"fixed sites, 99.9% quantile: {fixed_q999:.2f} mV")
print(f"relative spread of mean count: {mean_spread:.2f}")
print(f"spread mean, zero weight: {spread_zero:.5f}")
print(f"spread mean, 99.9% quantile: {spread_q999:.2f} mV")
print(f"lognormal shifts, 99.9% quantile: {log_q999:.2f} mV")
print(f"voltage resolution: {resolution:.1f} mV")
print(f"real shifts below resolution: {hidden:.5f}")
print(f"rough overdrive power: {field_power:.1f}")
print(f"count reduction at mean drift, oxide drop as overdrive: {100*feedback_mean:.2f} %")
print(f"count reduction at 99.9% drift, oxide drop as overdrive: {100*feedback_tail:.2f} %")
print(f"rough activation energy: {activation_ev:.2f} eV")
print(f"mean count at {cool_temperature:.0f} K: {n_cool:.3f}")
print(f"zero weight at {cool_temperature:.0f} K: {np.exp(-n_cool):.5f}")
print(f"electron tunnel barrier: {barrier_ev:.1f} eV")
print(f"oxide tunnel mass: {oxide_mass:.1f} electron masses")
print(f"rough attempt rate: {attempt_rate:.1e} s^-1")
print(f"tunnelling exponent: {exponent:.2f}")
print(f"gate tunnelling current: {gate_current*1e9:.4f} nA")
print(f"threshold criterion current: {criterion_current*1e9:.1f} nA")
print(f"reading error if stress leakage persisted: {leak_shift:.4f} mV")
print(f"oxide field: {field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_field:.1f} MV/cm")
print(f"field / breakdown field: {field/breakdown_field:.3f}")
print("finished without a failed check")
```

Printed output:

```
gate width, length: 60, 30 nm
oxide thickness: 1.5 nm
relative permittivity: 3.9
charged trap density: 1.50e+11 cm^-2
temperature: 398 K
voltage across oxide: 1.2 V
gate capacitance: 41.44 aF
charge-sheet shift: 3.866 mV
enhancement factor: 1.5
mean single shift eta: 5.800 mV
mean trap number n: 2.700
zero-shift weight: 0.06721
continuous weight: 0.93279
density at 0+: 0.03129 mV^-1
mean drift: 15.659 mV
standard deviation: 13.477 mV
skewness: 1.291
peak position: 5.350 mV
density at peak: 0.03587 mV^-1
fraction above 50 mV: 0.02327
same, normal law: 0.00542
99.9% quantile: 80.63 mV
same, normal law: 57.31 mV
simulated devices: 400000
simulated zero fraction: 0.06699
largest CDF difference: 0.00116
eta from simulated moments: 5.833 mV
n from simulated moments: 2.687
fixed sites, occupancy: 27, 0.10
fixed sites, zero weight: 0.05815
fixed sites, 99.9% quantile: 78.46 mV
relative spread of mean count: 0.20
spread mean, zero weight: 0.07700
spread mean, 99.9% quantile: 83.00 mV
lognormal shifts, 99.9% quantile: 92.92 mV
voltage resolution: 1.0 mV
real shifts below resolution: 0.03216
rough overdrive power: 3.0
count reduction at mean drift, oxide drop as overdrive: 3.86 %
count reduction at 99.9% drift, oxide drop as overdrive: 18.83 %
rough activation energy: 0.08 eV
mean count at 300 K: 1.260
zero weight at 300 K: 0.28359
electron tunnel barrier: 3.1 eV
oxide tunnel mass: 0.4 electron masses
rough attempt rate: 5.0e+13 s^-1
tunnelling exponent: 15.33
gate tunnelling current: 0.5456 nA
threshold criterion current: 200.0 nA
reading error if stress leakage persisted: 0.0934 mV
oxide field: 8.00 MV/cm
rough breakdown field: 12.0 MV/cm
field / breakdown field: 0.667
finished without a failed check
```
